# Thermal Widths of Coulomb-Blockade Peaks: Single Level versus Metallic Island: a numerical check

```python
"""Result under test: thermal Coulomb-blockade peaks have full width at half
maximum 3.53 kT for one nondegenerate level and 4.35 kT for a metallic island.
Symbols: x or delta = cost of adding an electron, in kT; v = bias energy in kT;
gL, gR = couplings to left and right lead; spacing = level spacing;
charging = e^2/C. Inside functions all energies are in units of kT.
Level conductances are in e^2/hbar when gL, gR are level widths over kT.
Island conductances are in 1/R when gL = gR = 1."""
from itertools import combinations
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, curve_fit, minimize_scalar
from scipy.special import expit


def fwhm(curve, reach=5.0):
    """Peak position and full width at half maximum, found numerically."""
    top = minimize_scalar(lambda x: -curve(x), bounds=(-2, 2),
                          method="bounded", options={"xatol": 1e-9}).x
    half = curve(top) / 2
    right = brentq(lambda x: curve(x) - half, top, reach, xtol=1e-12)
    left = brentq(lambda x: curve(x) - half, -reach, top, xtol=1e-12)
    return top, right - left


def dot_current(levels, n_low, delta, v, gL, gR):
    """Stationary current from rate equations for all configurations with
    n_low and n_low+1 electrons, without relaxation inside the dot."""
    count = len(levels)
    low = list(combinations(range(count), n_low))
    high = list(combinations(range(count), n_low + 1))
    place = {c: len(low) + i for i, c in enumerate(high)}
    size = len(low) + len(high)
    rates, flow = np.zeros((size, size)), np.zeros(size)
    for a, config in enumerate(low):
        for p in set(range(count)) - set(config):
            b = place[tuple(sorted(config + (p,)))]
            for g, mu, is_left in ((gL, v / 2, 1), (gR, -v / 2, 0)):
                enter = g * expit(mu - levels[p] - delta)
                leave = g - enter
                rates[b, a] += enter
                rates[a, a] -= enter
                rates[a, b] += leave
                rates[b, b] -= leave
                flow[a] += is_left * enter
                flow[b] -= is_left * leave
    rates[-1] = 1.0
    rhs = np.zeros(size)
    rhs[-1] = 1.0
    return flow @ np.linalg.solve(rates, rhs)


def metal_kernel(cost):
    cost = np.asarray(cost, dtype=float)
    safe = np.where(np.abs(cost) < 1e-10, 1.0, cost)
    return np.where(np.abs(cost) < 1e-10, 1 - cost / 2, safe / np.expm1(safe))


def island_current(delta, v, charging, gL, gR):
    """Metallic island with six charge states; resonance between 0 and 1."""
    cost = delta + charging * np.arange(-2, 3)
    in_left = gL * metal_kernel(cost - v / 2)
    out_left = gL * metal_kernel(-(cost - v / 2))
    in_right = gR * metal_kernel(cost + v / 2)
    out_right = gR * metal_kernel(-(cost + v / 2))
    ratio = (in_left + in_right) / (out_left + out_right)
    prob = np.cumprod(np.concatenate(([1.0], ratio)))
    prob /= prob.sum()
    return float(prob[:-1] @ in_left - prob[1:] @ out_left)


def linear(current, v=1e-3):
    return (current(v) - current(-v)) / (2 * v)


def dot_G(levels, n_low, x, gL=1.0, gR=1.0):
    return linear(lambda v: dot_current(levels, n_low, x, v, gL, gR))


def island_G(x, charging, gL=1.0, gR=1.0):
    return linear(lambda v: island_current(x, v, charging, gL, gR))


def canonical_curve(levels, n_low):
    """Multilevel formula per series coupling, from exact number projection."""
    levels = np.asarray(levels, dtype=float)
    mu = (levels[n_low - 1] + levels[n_low]) / 2
    filled = expit(mu - levels)
    points = 2 * len(levels) + 1
    phase = 2 * np.pi * np.arange(points) / points
    factors = 1 - filled + filled * np.exp(1j * phase)[:, None]
    product = factors.prod(axis=1)
    project = np.exp(-1j * phase * n_low)
    weight = np.mean(product * project).real
    weight_next = np.mean(product * project * np.exp(-1j * phase)).real
    z_ratio = weight_next / weight * np.exp(-mu)
    empty = np.mean((product * project)[:, None] / factors
                    * (1 - filled), axis=0).real / weight
    return lambda x: (empty @ expit(-levels - x)) / (1 + z_ratio * np.exp(-x))


def ladder_width(kt_over_spacing):
    reach = int(np.ceil(40 * kt_over_spacing)) + 4
    levels = np.arange(-reach, reach + 1) / kt_over_spacing
    return fwhm(canonical_curve(levels, reach))[1]


# Widths from the analytic line shapes
w_level = 4 * np.arccosh(np.sqrt(2))
w_metal = 2 * brentq(lambda x: x / np.sinh(x) - 0.5, 1, 4)
w_spin = 2 * np.arccosh(2 + 3 / (2 * np.sqrt(2)))

# Conductance formulas against rate equations, with unequal couplings
gL, gR = 0.7, 1.9
series = gL * gR / (gL + gR)
for x in (-3.1, -0.6, 0.4, 2.2, 4.0):
    kernel = quad(lambda e: expit(-e - x) * expit(e), -60, 60,
                  points=[0, -x], limit=300)[0]
    assert abs(kernel / metal_kernel(x) - 1) < 1e-8
    level = series / (4 * np.cosh(x / 2) ** 2)
    assert abs(dot_G([0.0], 0, x, gL, gR) / level - 1) < 1e-5
    spin = series * 2 / (np.exp(x) + 2 * np.exp(-x) + 3)
    assert abs(dot_G([0.0, 0.0], 0, x, gL, gR) / spin - 1) < 1e-5
    metal = series * x / (2 * np.sinh(x))
    assert abs(island_G(x, 46.0, gL, gR) / metal - 1) < 1e-5
    irregular = [-2.1, -0.9, 0.0, 0.8, 2.3]
    multi = series * canonical_curve(irregular, 2)(x)
    assert abs(dot_G(irregular, 2, x, gL, gR) / multi - 1) < 1e-5

# Widths measured on the rate-equation curves
top_level, num_level = fwhm(lambda x: dot_G([0.0], 0, x))
top_spin, num_spin = fwhm(lambda x: dot_G([0.0, 0.0], 0, x))
top_metal, num_metal = fwhm(lambda x: island_G(x, 46.0))
assert abs(num_level - w_level) < 1e-4
assert abs(num_spin - w_spin) < 1e-4
assert abs(top_spin - np.log(2) / 2) < 1e-3
assert abs(num_metal - w_metal) < 1e-4

# Crossover; the last point still has a finite-spacing correction below 1 %
ratios = [0.1, 0.2, 0.5, 1.0, 2.0, 5.0]
ladder = [ladder_width(t) for t in ratios]
assert np.all(np.diff(ladder) > 0)
assert abs(ladder[0] / w_level - 1) < 1e-3
assert abs(ladder[-1] / w_metal - 1) < 1e-2

# A level-shaped fit to a metallic peak
grid = np.linspace(-10, 10, 400)
peak = np.array([island_G(x, 46.0) for x in grid]) / island_G(0.0, 46.0)


def level_shape(x, height, t):
    return height / np.cosh(x / (2 * t)) ** 2


fit, _ = curve_fit(level_shape, grid, peak, p0=(1.0, 1.1))
misfit = np.max(np.abs(level_shape(grid, *fit) - peak))
assert 1.2 < fit[1] < 1.3 and misfit < 0.02

# Example parameters, energies in micro-eV
T = 0.1
kT = sc.k * T / sc.e * 1e6
dot_spacing, dot_charging, gamma_each, dot_arm = 200.0, 1000.0, 0.2, 0.10
isl_charging, R_junction, isl_arm = 400.0, 1.0e6, 0.05
bias = 2.0
v = bias / kT
g_dot = gamma_each / kT
width_dot_mV = num_level * kT / dot_arm / 1000
w_island = fwhm(lambda x: island_G(x, isl_charging / kT))[1]
width_isl_mV = w_island * kT / isl_arm / 1000


def read_T(width_mV, arm, factor):
    return width_mV * 1e-3 * arm * sc.e / (factor * sc.k) * 1000


isl_right = read_T(width_isl_mV, isl_arm, w_metal)
isl_wrong = read_T(width_isl_mV, isl_arm, w_level)
dot_right = read_T(width_dot_mV, dot_arm, w_level)
dot_wrong = read_T(width_dot_mV, dot_arm, w_metal)
assert abs(isl_right - 1000 * T) < 0.01 and abs(dot_right - 1000 * T) < 0.01

# Peak heights in microsiemens at T and 2T
dot_heights = [dot_G([0.0], 0, 0.0, g_dot / m, g_dot / m)
               * sc.e ** 2 / sc.hbar * 1e6 for m in (1, 2)]
isl_heights = [island_G(0.0, isl_charging / kT / m) / R_junction * 1e6
               for m in (1, 2)]
assert abs(dot_heights[0] / dot_heights[1] - 2) < 1e-4
assert abs(isl_heights[0] / isl_heights[1] - 1) < 1e-3

# Lifetime broadening of the level: Lorentzian of full width gamma
gamma = 2 * gamma_each / kT


def broadened(x, gam=gamma):
    z = mp.mpc(0.5 + gam / (4 * np.pi), x / (2 * np.pi))
    return float(mp.re(mp.psi(1, z))) / (2 * np.pi ** 2)


for x in (0.0, 1.7):
    direct = quad(lambda e: gamma / (2 * np.pi) / ((e - x) ** 2 + gamma ** 2 / 4)
                  * expit(e) * expit(-e), -40, 40,
                  points=[x - gamma, x, x + gamma], limit=500)[0]
    assert abs(direct / broadened(x) - 1) < 1e-6
w_lifetime = fwhm(broadened)[1]

# Finite bias and excited levels
w_bias_dot = fwhm(lambda x: dot_current([0.0], 0, x, v, 1, 1) / v)[1]
w_bias_isl = fwhm(lambda x: island_current(x, v, isl_charging / kT, 1, 1) / v)[1]
w_excited = ladder_width(kT / dot_spacing)
w_hot_island = fwhm(lambda x: island_G(x, 10.0))[1]


# Self-heating without phonon cooling, noninteracting junction heat flows
def heat_into_island(t_island, volt):
    return quad(lambda e: e * (expit(volt / 2 - e) + expit(-volt / 2 - e)
                               - 2 * expit(-e / t_island)), -70, 70,
                points=[0], limit=300)[0]


def hot_ratio(volt):
    return np.sqrt(1 + 3 * volt ** 2 / (4 * np.pi ** 2))


assert abs(brentq(lambda t: heat_into_island(t, 1.0), 0.9, 1.5)
           - hot_ratio(1.0)) < 1e-6

# Charge-gap renormalization of the island at the half-maximum detuning
R_K = sc.h / sc.e ** 2
a_sum = 2 * R_K / (4 * np.pi ** 2 * R_junction)
d, cutoff = w_metal / 2, isl_charging / kT
principal = quad(lambda w: w / np.tanh(w / 2) / (w + d), 1e-9, cutoff,
                 weight="cauchy", wvar=d, limit=300)[0]
closed = (0.5 * np.log(cutoff ** 2 - d ** 2) - np.log(2 * np.pi)
          - float(mp.re(mp.digamma(mp.mpc(0, d / (2 * np.pi))))))
assert abs(principal - closed) < 1e-6
gap_shift = 2 * a_sum * principal
rate_over_kT = 4 * R_K / (2 * np.pi * R_junction)

# Free-electron level spacing of the island, rough aluminium density
density, size_nm = 180.0, (1000.0, 100.0, 30.0)
volume = np.prod(size_nm)
fermi = (sc.hbar ** 2 * (3 * np.pi ** 2 * density * 1e27) ** (2 / 3)
         / (2 * sc.m_e) / sc.e)
isl_spacing = 2 * fermi / (3 * density * volume) * 1e6


def pct(w, ref):
    return 100 * (w / ref - 1)


print(f"Width, nondegenerate level: {w_level:.4f} kT (rates {num_level:.4f})")
print(f"Width, metallic island: {w_metal:.4f} kT (rates {num_metal:.4f})")
print(f"Half-maximum root x* of x/sinh x = 1/2: {w_metal/2:.4f}")
print(f"Width, spin-degenerate level: {w_spin:.4f} kT (rates {num_spin:.4f})")
print(f"Peak shift, spin-degenerate level: {top_spin:.4f} kT")
print(f"Ratio metal/level: {w_metal/w_level:.4f}; inverse {w_level/w_metal:.4f}")
for t, w in zip(ratios, ladder):
    print(f"Ladder, kT/spacing = {t:.1f}: width {w:.4f} kT")
print(f"Level-shape fit to metal peak: T_fit/T = {fit[1]:.4f}")
print(f"Largest misfit of that fit: {100*misfit:.2f} % of peak height")
print(f"Temperature: {T:.3f} K; kT = {kT:.3f} micro-eV")
print(f"Dot: spacing {dot_spacing:.0f}, e^2/C {dot_charging:.0f} micro-eV")
print(f"Dot: level width per lead {gamma_each:.2f} micro-eV")
print(f"Dot: lever arm {dot_arm:.2f} eV/V")
print(f"Island: e^2/C {isl_charging:.0f} micro-eV; lever arm {isl_arm:.2f} eV/V")
print(f"Island: each junction {R_junction/1e6:.1f} Mohm")
print(f"Bias: {bias:.1f} microvolt; eV/kT = {v:.4f}")
print(f"Dot width: {num_level*kT:.2f} micro-eV")
print(f"Dot width on gate: {width_dot_mV:.4f} mV")
print(f"Island width: {w_island*kT:.2f} micro-eV")
print(f"Island width on gate: {width_isl_mV:.4f} mV")
print(f"Island T, metal factor: {isl_right:.2f} mK")
print(f"Island T, level factor: {isl_wrong:.2f} mK ({isl_wrong/T/10-100:+.1f} %)")
print(f"Dot T, level factor: {dot_right:.2f} mK")
print(f"Dot T, metal factor: {dot_wrong:.2f} mK ({dot_wrong/T/10-100:+.1f} %)")
print(f"Dot peak without lifetime broadening at T, 2T: {dot_heights[0]:.4f}, {dot_heights[1]:.4f} microS")
print(f"Island peak at T, 2T: {isl_heights[0]:.4f}, {isl_heights[1]:.4f} microS")
print(f"Dot, spin degeneracy: width {pct(w_spin, w_level):+.2f} %")
print(f"Dot, lifetime broadening: width {pct(w_lifetime, w_level):+.2f} %")
print(f"Dot, excited levels: width {pct(w_excited, w_level):+.1e} %")
print(f"Dot, finite dc bias, from I/V: width {pct(w_bias_dot, w_level):+.2f} %")
print(f"Island, finite dc bias, from I/V: width {pct(w_bias_isl, w_metal):+.2f} %")
print(f"Island, extra charge states and small probe bias: width {pct(w_island, w_metal):+.1e} %")
print(f"Island at kT = 0.1 e^2/C: width {w_hot_island:.4f} kT")
print(f"Island, self-heating estimate: T {100*(hot_ratio(v)-1):+.2f} %")
print(f"Island, coupling a: {a_sum:.5f}; integral {principal:.3f}")
print(f"Island, charge-gap reduction estimate with sharp cutoff: {100*gap_shift:.2f} %")
print(f"Island, total tunnel rate at peak: hbar*rate/kT = {rate_over_kT:.4f}")
print(f"Island size: {size_nm[0]:.0f} x {size_nm[1]:.0f} x {size_nm[2]:.0f} nm")
print(f"Island electron density (rough): {density:.0f} per nm^3")
print(f"Island level spacing: {isl_spacing:.4f} micro-eV")
print(f"Island kT/spacing: {kT/isl_spacing:.0f}")
print("success")
```

Output:

```
Width, nondegenerate level: 3.5255 kT (rates 3.5255)
Width, metallic island: 4.3546 kT (rates 4.3546)
Half-maximum root x* of x/sinh x = 1/2: 2.1773
Width, spin-degenerate level: 3.5679 kT (rates 3.5679)
Peak shift, spin-degenerate level: 0.3466 kT
Ratio metal/level: 1.2352; inverse 0.8096
Ladder, kT/spacing = 0.1: width 3.5260 kT
Ladder, kT/spacing = 0.2: width 3.5986 kT
Ladder, kT/spacing = 0.5: width 4.1316 kT
Ladder, kT/spacing = 1.0: width 4.2630 kT
Ladder, kT/spacing = 2.0: width 4.3122 kT
Ladder, kT/spacing = 5.0: width 4.3383 kT
Level-shape fit to metal peak: T_fit/T = 1.2372
Largest misfit of that fit: 0.14 % of peak height
Temperature: 0.100 K; kT = 8.617 micro-eV
Dot: spacing 200, e^2/C 1000 micro-eV
Dot: level width per lead 0.20 micro-eV
Dot: lever arm 0.10 eV/V
Island: e^2/C 400 micro-eV; lever arm 0.05 eV/V
Island: each junction 1.0 Mohm
Bias: 2.0 microvolt; eV/kT = 0.2321
Dot width: 30.38 micro-eV
Dot width on gate: 0.3038 mV
Island width: 37.53 micro-eV
Island width on gate: 0.7505 mV
Island T, metal factor: 100.00 mK
Island T, level factor: 123.52 mK (+23.5 %)
Dot T, level factor: 100.00 mK
Dot T, metal factor: 80.96 mK (-19.0 %)
Dot peak without lifetime broadening at T, 2T: 0.7062, 0.3531 microS
Island peak at T, 2T: 0.2500, 0.2500 microS
Dot, spin degeneracy: width +1.20 %
Dot, lifetime broadening: width +0.88 %
Dot, excited levels: width +2.7e-08 %
Dot, finite dc bias, from I/V: width +0.14 %
Island, finite dc bias, from I/V: width +0.07 %
Island, extra charge states and small probe bias: width +1.2e-06 %
Island at kT = 0.1 e^2/C: width 4.3909 kT
Island, self-heating estimate: T +0.20 %
Island, coupling a: 0.00131; integral 2.445
Island, charge-gap reduction estimate with sharp cutoff: 0.64 %
Island, total tunnel rate at peak: hbar*rate/kT = 0.0164
Island size: 1000 x 100 x 30 nm
Island electron density (rough): 180 per nm^3
Island level spacing: 0.0144 micro-eV
Island kT/spacing: 600
success
```
